# The longitudinal g factor of L-valley electrons in germanium: a numerical check

```python
# Result under test: the longitudinal g factor of an L-valley electron,
#     g_par = 2 - (delta/Ebar) * (m/m_t - 1),
# where m_t is the transverse mass, delta the spin-orbit splitting of the
# L3' valence doublet (X, Y), and Ebar the gap from the conduction edge S (L1)
# to the centre of that doublet.  E1 and E2 are the gaps to its upper and lower
# spin-orbit partners; EP = 2 P^2/m with P = |<S|p_x|X>|.
# Part A: Landau levels of the S, X, Y model from ladder-operator matrices.
# Part B: p-shell matrices for the ratio of delta to the zone-centre splitting.
# Part C: plane-wave empirical-pseudopotential model of Ge with spin-orbit
#         coupling; the g tensor at L is summed over all bands of the basis.
import itertools
import numpy as np
from scipy import constants as const

mu_B = const.physical_constants["Bohr magneton in eV/T"][0]
RY = const.physical_constants["Rydberg constant times hc in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0]
k_B = const.k / const.e

# ---------- rough typical inputs for germanium ----------
mt = 0.082          # transverse mass / free mass
Delta0 = 0.30       # zone-centre spin-orbit splitting, eV
E1 = 2.2            # gap at L to the upper L3' partner, eV
g_target = 0.8      # rough measured size


def g_estimate(mass, split, mean_gap):
    return 2 - split / mean_gap * (1 / mass - 1)


# ---------- Part B: spin-orbit splitting of p states ----------
eps = np.zeros((3, 3, 3))
for i, j, k in itertools.permutations(range(3)):
    eps[i, j, k] = np.linalg.det(np.eye(3)[[i, j, k]])
sigma = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
L_dot_S = sum(np.kron(-1j * eps[q], sigma[q] / 2) for q in range(3))
full_levels = np.linalg.eigvalsh(L_dot_S)
doublet_levels = np.linalg.eigvalsh(L_dot_S[:4, :4])   # x and y orbitals only
ratio_p = np.ptp(doublet_levels) / np.ptp(full_levels)
assert abs(ratio_p - 2 / 3) < 1e-12

delta = ratio_p * Delta0
E2 = E1 + delta
Ebar = (E1 + E2) / 2
EP = 2 * (1 / mt - 1) / (1 / E1 + 1 / E2)
g_par = g_estimate(mt, delta, Ebar)


# ---------- Part A: Landau levels of the model ----------
def landau_level(field, spin, n, split, size=24):
    """Energy (eV) of conduction level n; spin = +1 or -1; k_z = 0."""
    hw = 2 * mu_B * field
    lower = np.diag(np.sqrt(np.arange(1, size)), 1)
    kinetic = hw * np.diag(np.arange(size) + 0.5)
    one = np.eye(size)
    c = np.sqrt(EP / 2 * hw)
    zero = np.zeros((size, size))
    H = np.block([
        [kinetic, c * lower.T, c * lower],
        [c * lower, kinetic + (-Ebar + spin * split / 2) * one, zero],
        [c * lower.T, zero, kinetic + (-Ebar - spin * split / 2) * one]])
    energy, vec = np.linalg.eigh(H)
    return energy[np.argmax(abs(vec[n]) ** 2)] + spin * mu_B * field


def landau_g(field, split):
    return (landau_level(field, 1, 0, split)
            - landau_level(field, -1, 0, split)) / (mu_B * field)


B_low = 0.01
g_landau = landau_g(B_low, delta)
spacing = np.mean([landau_level(B_low, s, 1, delta)
                   - landau_level(B_low, s, 0, delta) for s in (1, -1)])
mt_landau = 2 * mu_B * B_low / spacing
assert abs(mt_landau / mt - 1) < 1e-4
assert abs(g_landau - g_estimate(mt_landau, delta, Ebar)) < 1e-3
assert abs(landau_g(B_low, 0.0) - 2) < 1e-3
# a case with large splitting: the relation is not a small-delta expansion
big = 1.5
mt_big = 2 * mu_B * B_low / np.mean(
    [landau_level(B_low, s, 1, big) - landau_level(B_low, s, 0, big)
     for s in (1, -1)])
g_big = landau_g(B_low, big)
assert abs(g_big - g_estimate(mt_big, big, Ebar)) < 5e-3
g_10T = landau_g(10.0, delta)

# ---------- Part C: pseudopotential model, Rydberg units ----------
a_angstrom = 5.66
unit = 2 * np.pi / (a_angstrom * 1e-10 / BOHR)       # 2 pi/a in 1/bohr
form_factor = {3: -0.23, 8: 0.01, 11: 0.06}          # Ry, round values
kappa = 2.0                                          # spin-orbit range, 1/bohr
k_L = np.array([0.5, 0.5, 0.5]) * unit
axes = np.array([[1, -1, 0], [1, 1, -2], [1, 1, 1]], float)
axes /= np.linalg.norm(axes, axis=1)[:, None]
assert np.linalg.det(axes) > 0                       # right-handed x, y, z


def basis(k, cutoff):
    vectors = [v for v in itertools.product(range(-8, 9), repeat=3)
               if v[0] % 2 == v[1] % 2 == v[2] % 2]
    G = np.array(vectors)
    return G[np.sum((G + k / unit) ** 2, axis=1) < cutoff]


def hamiltonian(G, k, strength):
    K = G * unit + k
    dG = G[:, None] - G[None]
    length2 = np.sum(dG ** 2, axis=2)
    structure = np.cos(np.pi / 4 * dG.sum(axis=2))
    H0 = np.diag(np.sum(K ** 2, axis=1))
    for shell, value in form_factor.items():
        H0 = H0 + value * (length2 == shell) * structure
    radial = np.exp(-np.sum(K ** 2, axis=1) / (2 * kappa ** 2))
    cross = np.cross(K[:, None], K[None])
    weight = -1j * strength * structure * np.outer(radial, radial)
    return np.kron(np.eye(2), H0) + sum(
        np.kron(sigma[q], weight * cross[:, :, q]) for q in range(3))


cut_main, cut_small = 40.1, 28.1                     # in (2 pi/a)^2
G_gamma = basis(np.zeros(3), cut_main)
strength = 0.002
for _ in range(4):                                   # set by Delta0 at Gamma
    e_gamma = np.linalg.eigvalsh(hamiltonian(G_gamma, np.zeros(3), strength))
    Delta_model = (e_gamma[7] - e_gamma[2]) * RY
    strength *= Delta0 / Delta_model
assert abs(Delta_model - Delta0) < 1e-3
assert e_gamma[7] - e_gamma[4] < 1e-6                # fourfold edge on top


def valley(cutoff):
    G = basis(k_L, cutoff)
    size = len(G)
    energy, vec = np.linalg.eigh(hamiltonian(G, k_L, strength))
    cond = vec[:, 8:10]
    step = 1e-3
    velocity, momentum = [], []
    for d in axes:
        dH = (hamiltonian(G, k_L + step * d, strength)
              - hamiltonian(G, k_L - step * d, strength)) / (2 * step)
        velocity.append(cond.conj().T @ dH @ vec)
        bare = np.tile(2 * (G * unit + k_L) @ d, 2)
        momentum.append((cond.conj().T * bare) @ vec)
    Ec = energy[8]
    others = np.array([n for n in range(2 * size) if n not in (8, 9)])

    def orbital_g(i, j, field_axis, bands, v):
        gap = Ec - energy[bands]
        vi, vj = v[i][:, bands], v[j][:, bands]
        M = -0.5j * ((vi / gap) @ vj.conj().T - (vj / gap) @ vi.conj().T)
        spin_op = np.einsum("q,qab->ab", axes[field_axis], sigma)
        S = cond.conj().T @ np.kron(spin_op, np.eye(size)) @ cond
        s = np.sqrt(np.trace(S @ S).real / 2)
        return np.trace(M @ S).real / s, s

    def coupling(direction, bands):                  # Ry, mean over the doublet
        return np.sum(abs(velocity[direction][:, bands]) ** 2) / 2

    out = {"size": size}
    part, s = orbital_g(0, 1, 2, others, velocity)
    out["g_par"], out["spin_part"] = 2 * s + part, 2 * s - 2
    out["g_bare"] = 2 * s + orbital_g(0, 1, 2, others, momentum)[0]
    part_x, s_x = orbital_g(1, 2, 0, others, velocity)
    out["g_perp"] = 2 * s_x + part_x
    upper, lower, pair = [6, 7], [4, 5], [4, 5, 6, 7]
    out["pair_g"] = orbital_g(0, 1, 2, np.array(pair), velocity)[0]
    out["E1"] = (Ec - energy[7]) * RY
    out["E2"] = (Ec - energy[5]) * RY
    out["EP_up"] = 2 * coupling(0, upper) * RY
    out["EP_low"] = 2 * coupling(0, lower) * RY
    out["z_ratio"] = coupling(2, pair) / coupling(0, pair)
    out["inv_mt"] = 1 + np.sum(abs(velocity[0][:, others]) ** 2
                               / (Ec - energy[others])) / 2
    out["pair_mass"] = (out["EP_up"] / out["E1"]
                        + out["EP_low"] / out["E2"]) / 2
    q = 0.003
    out["inv_mt_curv"] = (np.linalg.eigvalsh(
        hamiltonian(G, k_L + q * axes[0], strength))[8] - Ec) / q ** 2
    return out


ge = valley(cut_main)
ge_small = valley(cut_small)
d_ge = ge["E2"] - ge["E1"]
Ebar_ge = (ge["E1"] + ge["E2"]) / 2
g_est_ge = g_estimate(1 / ge["inv_mt"], d_ge, Ebar_ge)
EP_mean = (ge["EP_up"] + ge["EP_low"]) / 2
gap_part = -EP_mean * (1 / ge["E1"] - 1 / ge["E2"])
unequal_part = -(ge["EP_up"] - ge["EP_low"]) * (1 / ge["E1"] + 1 / ge["E2"]) / 2
remote_part = ge["g_par"] - 2 - ge["spin_part"] - ge["pair_g"]
share = ge["pair_mass"] / (ge["inv_mt"] - 1)
caught = (2 - g_est_ge) / (2 - ge["g_par"])

# band sum for the mass against the curvature of the computed band
assert abs(ge["inv_mt"] / ge["inv_mt_curv"] - 1) < 0.01
# opposite circular couplings to the two partners: pair formula for g
assert abs(ge["pair_g"] - gap_part - unequal_part) < 2e-3
# p_z does not couple S to L3', apart from weak spin-orbit mixing
assert ge["z_ratio"] < 0.02
# L3' dominates the transverse mass, and the estimate gives most of the shift
assert abs(share - 1) < 0.3
assert 0.5 < caught < 1.5
assert abs(2 - ge["g_perp"]) < 0.5 * abs(2 - ge["g_par"])
assert abs(ge["g_par"] - ge_small["g_par"]) < 0.05

# ---------- output ----------
print("ESTIMATE, rough germanium inputs")
print(f"transverse mass m_t/m            {mt:.3f}")
print(f"zone-centre splitting Delta0     {Delta0:.2f} eV")
print(f"p-shell ratio delta/Delta0       {ratio_p:.4f}")
print(f"L3' splitting delta              {delta:.3f} eV")
print(f"gaps E1, E2                      {E1:.2f}, {E2:.2f} eV")
print(f"mean gap Ebar                    {Ebar:.2f} eV")
print(f"m/m_t - 1                        {1/mt-1:.2f}")
print(f"delta/Ebar                       {delta/Ebar:.4f}")
print(f"momentum energy EP = 2P^2/m      {EP:.1f} eV")
print(f"g_par from the formula           {g_par:.3f}")
print(f"rough measured g_par (input)     {g_target:.1f}")
print(f"share of measured shift          {(2-g_par)/(2-g_target):.2f}")
print(f"delta/Ebar needed for it         {(2-g_target)/(1/mt-1):.4f}")
print(f"delta needed at this Ebar        {Ebar*(2-g_target)/(1/mt-1):.3f} eV")
print(f"g_par if Ebar is 0.1 eV less     {g_estimate(mt, delta, Ebar-0.1):.3f}")
print(f"g_par if delta is 0.01 eV less   {g_estimate(mt, delta-0.01, Ebar):.3f}")
print(f"g_par if m_t is 0.080 m          {g_estimate(0.080, delta, Ebar):.3f}")
print("LANDAU LEVELS OF THE MODEL")
print(f"m_t/m from spacing at 0.01 T     {mt_landau:.5f}")
print(f"g_par from splitting at 0.01 T   {g_landau:.4f}")
print(f"g_par, level n=0, at 10 T        {g_10T:.4f}")
print(f"delta = 1.5 eV: g from levels    {g_big:.3f}")
print(f"delta = 1.5 eV: g from formula   {g_estimate(mt_big, big, Ebar):.3f}")
print(f"Zeeman splitting at 1 T          {g_par*mu_B*1e6:.1f} ueV")
print(f"thermal energy kT at 4 K         {k_B*4*1e6:.0f} ueV")
print("PSEUDOPOTENTIAL MODEL OF GERMANIUM")
print(f"lattice constant                 {a_angstrom:.2f} angstrom")
print("form factors, G^2 = 3, 8, 11     "
      + ", ".join(f"{v:.2f}" for v in form_factor.values()) + " Ry")
print(f"spin-orbit range kappa           {kappa:.1f} 1/bohr")
print(f"fitted Delta0                    {Delta_model:.3f} eV")
print(f"plane waves, small and main      {ge_small['size']}, {ge['size']}")
print(f"gaps E1, E2 at L                 {ge['E1']:.3f}, {ge['E2']:.3f} eV")
print(f"delta, delta/Delta0              {d_ge:.3f} eV, {d_ge/Delta_model:.3f}")
print(f"m_t/m from band sum              {1/ge['inv_mt']:.4f}")
print(f"m_t/m from curvature             {1/ge['inv_mt_curv']:.4f}")
print(f"L3' share of m/m_t - 1           {share:.3f}")
print(f"EP to upper, lower partner       {ge['EP_up']:.2f}, {ge['EP_low']:.2f} eV")
print(f"p_z/p_x coupling strength to L3' {ge['z_ratio']:.1e}")
print(f"g_par, all bands                 {ge['g_par']:.3f}")
print(f"g_par, estimate, same model      {g_est_ge:.3f}")
print(f"estimated/full shift from 2      {caught:.2f}")
print(f"g_perp, all bands                {ge['g_perp']:.3f}")
print(f"shift: unequal gaps              {gap_part:+.3f}")
print(f"shift: unequal couplings         {unequal_part:+.3f}")
print(f"shift: all other bands           {remote_part:+.3f}")
print(f"shift: spin mixing in S          {ge['spin_part']:+.4f}")
print(f"g_par with bare momentum only    {ge['g_bare']:.3f}")
print(f"cutoff shift of g_par            {ge['g_par']-ge_small['g_par']:+.4f}")
print("cutoff shift of m_t/m            "
      f"{1/ge['inv_mt']-1/ge_small['inv_mt']:+.5f}")
print("verified")
```

Output:

```
ESTIMATE, rough germanium inputs
transverse mass m_t/m            0.082
zone-centre splitting Delta0     0.30 eV
p-shell ratio delta/Delta0       0.6667
L3' splitting delta              0.200 eV
gaps E1, E2                      2.20, 2.40 eV
mean gap Ebar                    2.30 eV
m/m_t - 1                        11.20
delta/Ebar                       0.0870
momentum energy EP = 2P^2/m      25.7 eV
g_par from the formula           1.027
rough measured g_par (input)     0.8
share of measured shift          0.81
delta/Ebar needed for it         0.1072
delta needed at this Ebar        0.247 eV
g_par if Ebar is 0.1 eV less     0.982
g_par if delta is 0.01 eV less   1.075
g_par if m_t is 0.080 m          1.000
LANDAU LEVELS OF THE MODEL
m_t/m from spacing at 0.01 T     0.08200
g_par from splitting at 0.01 T   1.0265
g_par, level n=0, at 10 T        1.0337
delta = 1.5 eV: g from levels    -6.154
delta = 1.5 eV: g from formula   -6.154
Zeeman splitting at 1 T          59.4 ueV
thermal energy kT at 4 K         345 ueV
PSEUDOPOTENTIAL MODEL OF GERMANIUM
lattice constant                 5.66 angstrom
form factors, G^2 = 3, 8, 11     -0.23, 0.01, 0.06 Ry
spin-orbit range kappa           2.0 1/bohr
fitted Delta0                    0.300 eV
plane waves, small and main      156, 266
gaps E1, E2 at L                 1.949, 2.146 eV
delta, delta/Delta0              0.197 eV, 0.658
m_t/m from band sum              0.0918
m_t/m from curvature             0.0918
L3' share of m/m_t - 1           1.002
EP to upper, lower partner       20.47, 20.01 eV
p_z/p_x coupling strength to L3' 2.9e-05
g_par, all bands                 0.814
g_par, estimate, same model      1.046
estimated/full shift from 2      0.80
g_perp, all bands                1.933
shift: unequal gaps              -0.955
shift: unequal couplings         -0.228
shift: all other bands           -0.002
shift: spin mixing in S          -0.0006
g_par with bare momentum only    1.036
cutoff shift of g_par            +0.0011
cutoff shift of m_t/m            +0.00003
verified
```
